# Tracing molecules through a short tube: transmission probability and its error: a numerical check

```python
"""
Molecular flow through a cylindrical tube with length = diameter.
Result under test: molecules entering with the cosine law and re-emitted
from the wall with the cosine law leave by the far end with probability
W near 0.514; a traced sample of N molecules has standard error
sqrt(W(1-W)/N). The reference W comes from an integral equation.

Lengths inside the functions are in units of the tube radius R.
  LENGTH        tube length / R
  disc_to_disc  F(x): entering molecule reaches distance x with no wall hit
  wall_to_end   f(x): molecule leaving the wall exits directly, end at x
  wall_to_wall  K(x): density of the next wall hit at axial distance x
  w(z)          eventual far-exit probability after a wall hit at z
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

LENGTH = 2.0
BATCH = 20000
rng = np.random.default_rng(20240517)


# ---------- deterministic reference ----------
def disc_to_disc(x):
    return (np.sqrt(1 + x**2 / 4) - x / 2)**2


def wall_to_end(x):
    return (x**2 + 2) / (2 * np.sqrt(x**2 + 4)) - x / 2


def wall_to_wall(x):
    return 0.5 * (1 - x * (x**2 + 6) / (x**2 + 4)**1.5)


def solve_reference(n, stick=0.0):
    """Return W, nodes z and w(z) for wall sticking probability stick."""
    node, weight = np.polynomial.legendre.leggauss(n)
    z = 0.5 * LENGTH * (node + 1)
    weight = 0.5 * LENGTH * weight
    kernel = wall_to_wall(np.abs(z[:, None] - z[None, :])) * weight
    # The exact integral of K over the wall replaces its quadrature sum.
    landing = 1 - wall_to_end(z) - wall_to_end(LENGTH - z)
    kernel[np.diag_indices(n)] += landing - kernel.sum(axis=1)
    survive = 1 - stick
    w = np.linalg.solve(np.eye(n) - survive * kernel,
                        survive * wall_to_end(LENGTH - z))
    total = disc_to_disc(LENGTH) + np.sum(weight * 2 * wall_to_end(z) * w)
    return total, z, w


# ---------- molecule tracer ----------
def emission(u1, u2, law="cosine"):
    """Direction components: along the normal and two tangents."""
    if law == "cosine":
        normal, sine = np.sqrt(1 - u1), np.sqrt(u1)
    else:  # uniform in solid angle, the wrong law used for comparison
        normal = 1 - u1
        sine = np.sqrt(1 - normal**2)
    phi = 2 * np.pi * u2
    return normal, sine * np.cos(phi), sine * np.sin(phi)


def flight_to_wall(x, y, ux, uy):
    q2 = ux**2 + uy**2
    pq = x * ux + y * uy
    room = np.maximum(1 - x**2 - y**2, 0)
    return (-pq + np.sqrt(pq**2 + q2 * room)) / q2


def wall_direction(x, y, u1, u2, law="cosine"):
    normal, around, axial = emission(u1, u2, law)
    return -normal * x - around * y, -normal * y + around * x, axial


def trace_batch(stick=0.0, specular=0.0, entry="cosine", wall="cosine"):
    """Batch means: transmitted, direct, wall hits, path length."""
    radius = np.sqrt(rng.random(BATCH))
    angle = 2 * np.pi * rng.random(BATCH)
    x, y, z = radius * np.cos(angle), radius * np.sin(angle), np.zeros(BATCH)
    uz, ux, uy = emission(1 - rng.random(BATCH), rng.random(BATCH), entry)
    through, direct, hits, path = 0, None, 0, 0.0
    while x.size:
        t = flight_to_wall(x, y, ux, uy)
        z_hit = z + t * uz
        far, near = z_hit >= LENGTH, z_hit <= 0
        inside = t.copy()
        inside[far] = (LENGTH - z[far]) / uz[far]
        inside[near] = -z[near] / uz[near]
        path += inside.sum()
        through += np.count_nonzero(far)
        if direct is None:
            direct = through
        stay = ~(far | near)
        hits += np.count_nonzero(stay)
        if stick > 0:
            stay &= rng.random(stay.size) >= stick
        x, y, z = (x + t * ux)[stay], (y + t * uy)[stay], z_hit[stay]
        old_x, old_y, old_z = ux[stay], uy[stay], uz[stay]
        size = np.hypot(x, y)
        x, y = x / size, y / size
        ux, uy, uz = wall_direction(x, y, rng.random(x.size),
                                    rng.random(x.size), wall)
        if specular > 0:
            mirror = rng.random(x.size) < specular
            outward = old_x * x + old_y * y
            ux = np.where(mirror, old_x - 2 * outward * x, ux)
            uy = np.where(mirror, old_y - 2 * outward * y, uy)
            uz = np.where(mirror, old_z, uz)
    return np.array([through, direct, hits, path]) / BATCH


def run(batches, **options):
    data = np.array([trace_batch(**options) for _ in range(batches)])
    return data.mean(axis=0), data.std(axis=0, ddof=1) / np.sqrt(batches), data


# ---------- geometric formulas against surface integrals ----------
g_node, g_weight = np.polynomial.legendre.leggauss(60)
rad, rad_w = 0.5 * (g_node + 1), 0.5 * g_weight
phi = 2 * np.pi * np.arange(400) / 400
dphi = 2 * np.pi / 400

r1, r2, ph = rad[:, None, None], rad[None, :, None], phi[None, None, :]
gap2 = LENGTH**2 + r1**2 + r2**2 - 2 * r1 * r2 * np.cos(ph)
inner = np.sum(LENGTH**2 / (np.pi * gap2**2), axis=2) * dphi
F_surface = 2 * np.einsum("i,j,ij->", rad * rad_w, rad * rad_w, inner)
F_direct = disc_to_disc(LENGTH)
assert abs(F_surface - F_direct) < 1e-9

for dist in (0.7, 1.6):
    px, py = rad[:, None] * np.cos(phi), rad[:, None] * np.sin(phi)
    gap2 = (1 - px)**2 + py**2 + dist**2
    integrand = (1 - px) * dist / (np.pi * gap2**2)
    f_surface = np.sum((rad * rad_w)[:, None] * integrand) * dphi
    assert abs(f_surface - wall_to_end(dist)) < 1e-8
    drop = 1 - np.cos(phi)
    K_surface = np.sum(drop**2 / (np.pi * (dist**2 + 2 * drop)**2)) * dphi
    assert abs(K_surface - wall_to_wall(dist)) < 1e-9
    step = 1e-4
    g_slope = (disc_to_disc(dist - step) - disc_to_disc(dist + step)) / (2 * step)
    assert abs(g_slope - 2 * wall_to_end(dist)) < 1e-7

# Cosine sampler: mean of cos(theta) from the law's definition.
cos_sample = emission(rng.random(1000000), rng.random(1000000))[0]
cos_mean = quad(lambda a: 2 * np.cos(a)**2 * np.sin(a), 0, np.pi / 2)[0]
cos_error = cos_sample.std() / np.sqrt(cos_sample.size)
assert abs(cos_sample.mean() - cos_mean) < 4 * cos_error

# ---------- reference and main simulation ----------
W_coarse = solve_reference(200)[0]
W_ref, z_ref, w_ref = solve_reference(400)
assert abs(W_ref - W_coarse) < 1e-6
assert abs(W_ref - 0.514) < 0.0005

batches = 200
mean, error, data = run(batches)
N = batches * BATCH
W_mc = mean[0]
sigma = np.sqrt(W_mc * (1 - W_mc) / N)
assert abs(W_mc - W_ref) < 4 * sigma
assert abs(mean[1] - F_direct) < 4 * error[1]
assert abs(mean[2] - LENGTH) < 4 * error[2]
assert abs(mean[3] - 2 * LENGTH) < 4 * error[3]
# Relative uncertainty of a scatter from 200 batches is about 5 percent.
assert abs(error[0] / sigma - 1) < 0.2
batch_sigma = np.sqrt(data[:, 0] * (1 - data[:, 0]) / BATCH)
coverage = np.mean(np.abs(data[:, 0] - W_ref) < 1.96 * batch_sigma)
assert abs(coverage - 0.95) < 4 * np.sqrt(0.95 * 0.05 / batches)

# ---------- changed surface laws ----------
iso_entry, iso_entry_err, _ = run(50, entry="uniform")
iso_wall, iso_wall_err, _ = run(50, wall="uniform")
assert abs(iso_entry[0] - W_ref) > 10 * iso_entry_err[0]
sticky, sticky_err, _ = run(50, stick=0.1)
W_stick10 = solve_reference(400, 0.1)[0]
assert abs(sticky[0] - W_stick10) < 4 * sticky_err[0]
W_stick1 = solve_reference(400, 0.01)[0]
mirror_mean, mirror_err, _ = run(50, specular=0.1)
assert mirror_mean[0] > W_ref + 4 * mirror_err[0]

# ---------- two flights followed by hand ----------
radius_cm = 5.0
x0, y0 = np.sqrt(0.25), 0.0
vz, vx, vy = emission(0.25, 0.25)
t1 = flight_to_wall(x0, y0, vx, vy)
x1, y1, z1 = x0 + t1 * vx, y0 + t1 * vy, t1 * vz
assert abs(np.hypot(x1, y1) - 1) < 1e-12
sx, sy, sz = wall_direction(x1, y1, 0.36, 0.25)
t2 = flight_to_wall(x1, y1, sx, sy)
z2 = z1 + t2 * sz
assert abs(np.hypot(x1 + t2 * sx, y1 + t2 * sy) - 1) < 1e-12
assert z2 > LENGTH

# ---------- pumping port ----------
temperature, pressure_torr = 300.0, 1e-6
mass_u, diameter_nm, chamber_cm = 32.0, 0.35, 50.0
mass = mass_u * const.atomic_mass
kT = const.k * temperature
speed = np.sqrt(8 * kT / (np.pi * mass))
thermal = np.sqrt(kT / mass)
one_way = thermal * quad(lambda s: s * np.exp(-s**2 / 2) / np.sqrt(2 * np.pi),
                         0, np.inf)[0]
assert abs(one_way / (speed / 4) - 1) < 1e-8
area_cm2 = np.pi * radius_cm**2
open_conductance = area_cm2 * speed * 100 / 4 / 1000
conductance = W_ref * open_conductance
pressure_pa = pressure_torr * const.torr
free_path_cm = 100 * kT / (np.sqrt(2) * np.pi * (diameter_nm * 1e-9)**2
                           * pressure_pa)
collisions = 2 * LENGTH * radius_cm / free_path_cm
drain = W_ref * area_cm2 / (np.pi * chamber_cm**2)
assert collisions < 0.01

print(f"tube radius = {radius_cm:.1f} cm")
print(f"tube length = {LENGTH * radius_cm:.1f} cm")
print(f"hand flight 1: entry radius = {x0 * radius_cm:.3f} cm")
print(f"hand flight 1: direction x, y, z = {abs(vx):.4f}, {vy:.4f}, {vz:.4f}")
print(f"hand flight 1: path = {t1 * radius_cm:.4f} cm")
print(f"hand flight 1: wall hit at z = {z1 * radius_cm:.4f} cm")
print(f"hand flight 2: direction x, y, z = {sx:.4f}, {sy:.4f}, {sz:.4f}")
print(f"hand flight 2: path to extended wall = {t2 * radius_cm:.4f} cm")
print(f"hand flight 2: extended hit at z = {z2 * radius_cm:.4f} cm")
print(f"direct fraction F, formula = {F_direct:.6f}")
print(f"direct fraction F, surface integral = {F_surface:.6f}")
print(f"direct fraction, traced = {mean[1]:.5f} +/- {error[1]:.5f}")
print(f"W, integral equation, 200 nodes = {W_coarse:.7f}")
print(f"W, integral equation, 400 nodes = {W_ref:.7f}")
print(f"w at first node (near entrance) = {w_ref[0]:.4f}")
print(f"w at last node (near exit) = {w_ref[-1]:.4f}")
print(f"molecules traced = {N}")
print(f"W, traced = {W_mc:.5f} +/- {sigma:.5f} (one standard error)")
print(f"traced minus reference = {(W_mc - W_ref) / sigma:.2f} standard errors")
print(f"standard error from batch scatter = {error[0]:.5f}")
print(f"number of batches = {batches}, molecules per batch = {BATCH}")
print(f"batches whose 95% interval holds W = {100 * coverage:.1f} %")
print(f"molecules for standard error 0.001 = {W_ref * (1 - W_ref) / 1e-6:.0f}")
print(f"mean wall hits, traced = {mean[2]:.4f} +/- {error[2]:.4f}")
print(f"mean wall hits, exact = {LENGTH:.4f}")
print(f"mean path, traced = {mean[3] * radius_cm:.3f} +/- "
      f"{error[3] * radius_cm:.3f} cm")
print(f"mean path, exact = {2 * LENGTH * radius_cm:.3f} cm")
print(f"W, uniform solid angle at entry = {iso_entry[0]:.4f} +/- "
      f"{iso_entry_err[0]:.4f}")
print(f"W, uniform solid angle at wall = {iso_wall[0]:.4f} +/- "
      f"{iso_wall_err[0]:.4f}")
print(f"W, 10% sticking, integral equation = {W_stick10:.5f}")
print(f"W, 10% sticking, traced = {sticky[0]:.4f} +/- {sticky_err[0]:.4f}")
print(f"W, 1% sticking, integral equation = {W_stick1:.5f}")
print(f"relative change from 1% sticking = {100 * (W_stick1 / W_ref - 1):.2f} %")
print(f"W, 10% specular, traced = {mirror_mean[0]:.4f} +/- {mirror_err[0]:.4f}")
print(f"relative change from 10% specular = "
      f"{100 * (mirror_mean[0] / W_ref - 1):.1f} %")
print(f"gas temperature = {temperature:.0f} K, molecular mass = {mass_u:.0f} u")
print(f"upstream pressure = {pressure_torr:.1e} Torr")
print(f"mean speed = {speed:.1f} m/s")
print(f"opening area = {area_cm2:.2f} cm2")
print(f"conductance of bare opening = {open_conductance:.1f} L/s")
print(f"conductance of tube = {conductance:.1f} L/s")
print(f"traced conductance = {W_mc * open_conductance:.1f} +/- "
      f"{sigma * open_conductance:.1f} L/s")
print(f"throughput into vacuum = {conductance * pressure_torr:.3e} Torr L/s")
print(f"rough molecular diameter = {diameter_nm:.2f} nm")
print(f"mean free path = {free_path_cm:.0f} cm")
print(f"gas collisions per entering molecule, estimate = {collisions:.4f}")
print(f"chamber diameter = {chamber_cm:.0f} cm")
print(f"share of chamber wall flux drained = {100 * drain:.2f} %")
print("every check passed")
```

Printed output:

```
tube radius = 5.0 cm
tube length = 10.0 cm
hand flight 1: entry radius = 2.500 cm
hand flight 1: direction x, y, z = 0.0000, 0.5000, 0.8660
hand flight 1: path = 8.6603 cm
hand flight 1: wall hit at z = 7.5000 cm
hand flight 2: direction x, y, z = -0.4000, -0.6928, 0.6000
hand flight 2: path to extended wall = 12.5000 cm
hand flight 2: extended hit at z = 15.0000 cm
direct fraction F, formula = 0.171573
direct fraction F, surface integral = 0.171573
direct fraction, traced = 0.17159 +/- 0.00019
W, integral equation, 200 nodes = 0.5142305
W, integral equation, 400 nodes = 0.5142305
w at first node (near entrance) = 0.2424
w at last node (near exit) = 0.7576
molecules traced = 4000000
W, traced = 0.51415 +/- 0.00025 (one standard error)
traced minus reference = -0.31 standard errors
standard error from batch scatter = 0.00026
number of batches = 200, molecules per batch = 20000
batches whose 95% interval holds W = 94.0 %
molecules for standard error 0.001 = 249797
mean wall hits, traced = 2.0001 +/- 0.0010
mean wall hits, exact = 2.0000
mean path, traced = 19.999 +/- 0.008 cm
mean path, exact = 20.000 cm
W, uniform solid angle at entry = 0.4248 +/- 0.0004
W, uniform solid angle at wall = 0.5201 +/- 0.0005
W, 10% sticking, integral equation = 0.43554
W, 10% sticking, traced = 0.4356 +/- 0.0005
W, 1% sticking, integral equation = 0.50527
relative change from 1% sticking = -1.74 %
W, 10% specular, traced = 0.5478 +/- 0.0005
relative change from 10% specular = 6.5 %
gas temperature = 300 K, molecular mass = 32 u
upstream pressure = 1.0e-06 Torr
mean speed = 445.5 m/s
opening area = 78.54 cm2
conductance of bare opening = 874.8 L/s
conductance of tube = 449.8 L/s
traced conductance = 449.8 +/- 0.2 L/s
throughput into vacuum = 4.498e-04 Torr L/s
rough molecular diameter = 0.35 nm
mean free path = 5708 cm
gas collisions per entering molecule, estimate = 0.0035
chamber diameter = 50 cm
share of chamber wall flux drained = 0.51 %
every check passed
```
